# Creases on soft solids below Biot's linear stability threshold: test program

```python
"""Creases below Biot's strain in a compressed soft solid (plane strain).

Result under test: folds with self-contact have less energy than the flat
state at compressions where the flat state is still linearly stable.
Energy density / mu: W = (F:F - 2J)/2 + (kappa/2)(J-1)^2, J = det F.
lam = 1 - strain: lateral stretch; lam2: thickness stretch of the flat state.
Lengths are in units of the layer thickness t, energies in mu t^2 per length.
One symmetric half of the crease is modelled; its outer sides stay flat.
Positions are quadratic Bernstein polynomials on triangles, so control points
with x >= 0 on the surface guarantee that the two halves do not overlap.
"""
import numpy as np
import scipy.sparse as sp
import sympy as sy
from scipy.constants import g as gravity
from scipy.optimize import brentq
from scipy.sparse.linalg import splu

KAPPA = 100.0


def thickness_stretch(lam, kappa):
    return lam * (kappa + 1) / (1 + kappa * lam**2)


# ---------- linear threshold: closed equation against a Ritz calculation
def biot_equation(lam, kappa):
    lam2 = thickness_stretch(lam, kappa)
    decay = np.sqrt((1 + kappa * lam2**2) / (1 + kappa * lam**2))
    return (lam**2 + lam2**2)**2 - 4 * lam**2 * lam2**2 * decay


def ritz_lowest(lam, kappa, count=16, rate=2.0):
    """Lowest eigenvalue of the second variation for one surface wave."""
    lam2 = thickness_stretch(lam, kappa)
    z, weight = np.polynomial.laguerre.laggauss(36)
    value = np.polynomial.laguerre.lagvander(z, count - 1).T
    slope = np.zeros_like(value)
    slope[1:] = -np.cumsum(value, axis=0)[:-1]
    deriv = -rate * (2 * slope - value)          # derivative along +Y
    pp = (value * weight) @ value.T
    dd = (deriv * weight) @ deriv.T
    pd = (value * weight) @ deriv.T
    pressure_term = -lam2 / lam
    uu = pp + dd + kappa * lam2**2 * pp
    vv = pp + dd + kappa * lam**2 * dd
    uv = pressure_term * (pd + pd.T) + kappa * lam * lam2 * pd
    return np.linalg.eigvalsh(np.block([[uu, uv], [uv.T, vv]]))[0]


biot_lam = brentq(biot_equation, 0.50, 0.60, args=(KAPPA,))
ritz_lam = brentq(ritz_lowest, 0.50, 0.60, args=(KAPPA,))
assert abs(biot_lam - ritz_lam) < 1e-5
cubic_lam = np.sqrt(brentq(lambda r: r**3 + r**2 + 3 * r - 1, 0, 1))
stiff_lam = brentq(biot_equation, 0.50, 0.60, args=(3e4,))
assert abs(cubic_lam - stiff_lam) < 1e-3
biot_strain = 1 - biot_lam

# ---------- local map at the crease tip: right angle opened to straight angle
sx, sY = sy.symbols("X Y", real=True)
sR = sy.sqrt(sx**2 + sY**2)
tip_map = sy.Matrix([-sy.sqrt(2) * sx * sY / sR,
                     (sx**2 - sY**2) / (sy.sqrt(2) * sR)])
tip_F = tip_map.jacobian([sx, sY])
assert sy.simplify(tip_F.det() - 1) == 0
tip_square = sy.simplify(sum(entry**2 for entry in tip_F))
assert tip_square == sy.Rational(5, 2)
tip_strain = 1 - brentq(lambda a: a**2 + a**-2 - float(tip_square), 0.5, 0.99)

# ---------- mesh, graded towards the crease tip at the origin
NX, NY, WIDTH, DEPTH = 20, 15, 2.0, 1.0


def graded(length, cells, strength):
    corner = length * np.sinh(strength * np.linspace(0, 1, cells + 1))
    corner /= np.sinh(strength)
    line = np.empty(2 * cells + 1)
    line[::2] = corner
    line[1::2] = (corner[1:] + corner[:-1]) / 2
    return line


line_x, line_d = graded(WIDTH, NX, 3.3), graded(DEPTH, NY, 2.8)
X = np.repeat(line_x, len(line_d))
Y = -np.tile(line_d, len(line_x))
triangles = []
for i in range(0, 2 * NX, 2):
    for j in range(0, 2 * NY, 2):
        a, b, c, d = (i, j), (i + 2, j), (i + 2, j + 2), (i, j + 2)
        for tri in ((a, c, b), (a, d, c)):
            mids = [((tri[m][0] + tri[n][0]) // 2, (tri[m][1] + tri[n][1]) // 2)
                    for m, n in ((0, 1), (1, 2), (2, 0))]
            triangles.append([p * len(line_d) + q for p, q in list(tri) + mids])
triangles = np.array(triangles)
NE, NDOF = len(triangles), 2 * len(X)
edof = (2 * triangles[:, :, None] + np.array([0, 1])).reshape(NE, 12)
vx, vy = X[triangles[:, :3]], Y[triangles[:, :3]]
twice_area = ((vx[:, 1] - vx[:, 0]) * (vy[:, 2] - vy[:, 0])
              - (vx[:, 2] - vx[:, 0]) * (vy[:, 1] - vy[:, 0]))
assert twice_area.min() > 0
bary_grad = np.stack([np.stack([vy[:, (m + 1) % 3] - vy[:, (m + 2) % 3],
                                vx[:, (m + 2) % 3] - vx[:, (m + 1) % 3]], 1)
                      for m in range(3)], 1) / twice_area[:, None, None]


def gradient_operator(bary):
    """Matrix from 12 control coordinates to (xX, xY, yX, yY)."""
    grad = np.zeros((NE, len(bary), 6, 2))
    for q, l in enumerate(bary):
        for m in range(3):
            n = (m + 1) % 3
            grad[:, q, m] = 2 * l[m] * bary_grad[:, m]
            grad[:, q, 3 + m] = 2 * (l[m] * bary_grad[:, n]
                                     + l[n] * bary_grad[:, m])
    op = np.zeros((NE, len(bary), 4, 12))
    op[:, :, 0, 0::2] = op[:, :, 2, 1::2] = grad[..., 0]
    op[:, :, 1, 0::2] = op[:, :, 3, 1::2] = grad[..., 1]
    return op


points, point_weights = [], []
for a, wgt in ((0.445948490915965, 0.223381589678011),
               (0.091576213509771, 0.109951743655322)):
    points += [(a, a, 1 - 2 * a), (a, 1 - 2 * a, a), (1 - 2 * a, a, a)]
    point_weights += [wgt] * 3
B = gradient_operator(points)
B_flat = B.reshape(NE, 24, 12)
B_turn = np.ascontiguousarray(B_flat.transpose(0, 2, 1))
W_Q = twice_area[:, None] / 2 * np.array(point_weights)
B_nodes = gradient_operator([(1, 0, 0), (0, 1, 0), (0, 0, 1),
                             (.5, .5, 0), (0, .5, .5), (.5, 0, .5)])
rows = np.repeat(edof, 12, axis=1).ravel()
cols = np.tile(edof, (1, 12)).ravel()
MIX = np.array([[0, 0, 0, 1], [0, 0, -1, 0], [0, -1, 0, 0], [1, 0, 0, 0.]])

top = np.flatnonzero(Y == 0)
top_x = 2 * top
tip_y = 2 * top[0] + 1
base_held = np.zeros(NDOF, bool)
base_held[2 * np.flatnonzero(X == 0)] = True
outer = np.flatnonzero((X == line_x[-1]) | (Y == -line_d[-1]))
base_held[2 * outer] = base_held[2 * outer + 1] = True
CONTACT = 1e3                                    # temporary contact stiffness


def deformation(q, operator=B):
    F = (operator @ q[edof][:, None, :, None])[..., 0]
    return F, F[..., 0] * F[..., 3] - F[..., 1] * F[..., 2]


def cofactor(F):
    return np.stack([F[..., 3], -F[..., 2], -F[..., 1], F[..., 0]], -1)


def energy_and_gradient(q, kappa):
    F, J = deformation(q)
    energy = np.sum(W_Q * ((F**2).sum(-1) / 2 - J + kappa / 2 * (J - 1)**2))
    stress = F + (kappa * (J - 1) - 1)[..., None] * cofactor(F)
    local = (B_turn @ (W_Q[..., None] * stress).reshape(NE, 24, 1))[..., 0]
    grad = np.bincount(edof.ravel(), local.ravel(), NDOF)
    overlap = np.minimum(q[top_x], 0)
    grad[top_x] += CONTACT * overlap
    return energy + CONTACT / 2 * np.sum(overlap**2), grad


def hessian(q, kappa, limit=np.inf):
    """Second derivative; a limit below 1 makes a convex model of it."""
    F, J = deformation(q)
    cof = cofactor(F)
    coupling = np.clip(kappa * (J - 1) - 1, -limit, limit)
    A = (np.eye(4) + kappa * cof[..., :, None] * cof[..., None, :]
         + coupling[..., None, None] * MIX)
    AB = ((W_Q[..., None, None] * A) @ B).reshape(NE, 24, 12)
    K = sp.coo_matrix(((B_turn @ AB).ravel(), (rows, cols)),
                      shape=(NDOF, NDOF)).tocsc()
    diagonal = np.zeros(NDOF)
    diagonal[top_x] = CONTACT * (q[top_x] < 0)
    return (K + sp.diags(diagonal)).tocsc()


def factor(K, free):
    """Symmetric elimination; all pivots positive means positive definite."""
    lu = splu(K[free][:, free].tocsc(), permc_spec="MMD_AT_PLUS_A",
              diag_pivot_thresh=0.0, options=dict(SymmetricMode=True))
    return lu, bool(np.all(lu.U.diagonal() > 0))


def relax(q, held, kappa, max_steps):
    free = np.flatnonzero(~held)
    energy, grad = energy_and_gradient(q, kappa)
    for _ in range(max_steps):
        if np.abs(grad[free]).max() < 1e-8:
            break
        for limit in (np.inf, 1.8, 0.95):
            lu, positive = factor(hessian(q, kappa, limit), free)
            if positive:
                break
        step = np.zeros(NDOF)
        step[free] = -lu.solve(grad[free])
        slope = grad @ step
        size = min(1.0, 0.2 / np.abs(step).max())
        accepted = False
        while size > 1e-6:
            trial = q + size * step
            new_energy, new_grad = energy_and_gradient(trial, kappa)
            if new_energy <= energy + 1e-4 * size * slope + 1e-13:
                accepted = True
                break
            size /= 2
        if not accepted:
            break
        q, energy, grad = trial, new_energy, new_grad
    return q


def settle(q, kappa, max_steps=40):
    """Relax, then remove every trace of overlap at the contact."""
    held = base_held.copy()
    q = relax(q, held, kappa, max_steps)
    for _ in range(6):
        bad = top_x[q[top_x] < 0]
        if len(bad) == 0:
            break
        held[bad] = True
        q = q.copy()
        q[bad] = 0
        q = relax(q, held, kappa, 10)
    q = q.copy()
    q[top_x] = np.maximum(q[top_x], 0)
    return q


def flat_state(strain, kappa):
    lam = 1 - strain
    q = np.empty(NDOF)
    q[0::2], q[1::2] = lam * X, thickness_stretch(lam, kappa) * Y
    return q


def transfer(q, old, new, old_kappa=KAPPA, new_kappa=KAPPA):
    """Stretch a crease so that it fits the flat state at another strain."""
    q = q.copy()
    q[0::2] *= (1 - new) / (1 - old)
    q[1::2] *= (thickness_stretch(1 - new, new_kappa)
                / thickness_stretch(1 - old, old_kappa))
    q[base_held] = flat_state(new, new_kappa)[base_held]
    return q


def describe(q, strain, kappa):
    flat = flat_state(strain, kappa)
    gain = energy_and_gradient(q, kappa)[0] - energy_and_gradient(flat, kappa)[0]
    J = deformation(q, B_nodes)[1]
    ends = (J[:, :3] + np.roll(J[:, :3], -1, axis=1)) / 2
    min_J = min(J[:, :3].min(), (2 * J[:, 3:] - ends).min())
    contact = X[top][q[top_x] <= 1e-10].max()
    return gain, -q[tip_y], contact, min_J


# ---------- gradient check on a disturbed flat state
rng = np.random.default_rng(1)
probe = flat_state(0.3, KAPPA) + 1e-3 * rng.standard_normal(NDOF)
direction = rng.standard_normal(NDOF)
direction[top_x] = 0
difference = (energy_and_gradient(probe + 1e-6 * direction, KAPPA)[0]
              - energy_and_gradient(probe - 1e-6 * direction, KAPPA)[0]) / 2e-6
slope_value = energy_and_gradient(probe, KAPPA)[1] @ direction
assert abs(difference - slope_value) < 1e-5 * (1 + abs(slope_value))

# ---------- linear stability of the flat state on the same mesh
free_base = np.flatnonzero(~base_held)
stable_042 = factor(hessian(flat_state(0.42, KAPPA), KAPPA), free_base)[1]
stable_052 = factor(hessian(flat_state(0.52, KAPPA), KAPPA), free_base)[1]
assert stable_042 and not stable_052

# ---------- first crease: tip held down, then released
start = 0.44
q = flat_state(start, KAPPA)
R = np.maximum(np.hypot(X, Y), 1e-12)
blend = np.exp(-(R / 0.5)**4)
q[0::2] = (1 - blend) * q[0::2] - blend * np.sqrt(2) * X * Y / R
q[1::2] = ((1 - blend) * q[1::2]
           + blend * ((X**2 - Y**2) / (np.sqrt(2) * R) - 0.4))
q[base_held] = flat_state(start, KAPPA)[base_held]
held_tip = base_held.copy()
held_tip[tip_y] = True
q = relax(q, held_tip, KAPPA, 40)

states, table, previous = {}, {}, start
for strain in (0.44, 0.42, 0.40, 0.38, 0.37, 0.36):
    q = settle(transfer(q, previous, strain), KAPPA)
    states[strain], table[strain] = q, describe(q, strain, KAPPA)
    previous = strain

print(f"Biot strain, incompressible limit: {1 - cubic_lam:.5f}")
print(f"Biot strain, kappa/mu = {KAPPA:.0f}: {biot_strain:.5f}")
print(f"Biot strain from Ritz calculation, same kappa/mu: {1 - ritz_lam:.5f}")
print(f"Biot strain, kappa/mu = 30000: {1 - stiff_lam:.5f}")
print(f"F:F at crease tip map: {float(tip_square):.3f}")
print(f"strain above which tip is less strained than flat: {tip_strain:.4f}")
print(f"mesh: {NE} triangles, {NDOF} coordinates")
print(f"flat state linearly stable on mesh at 0.42: {stable_042}, "
      f"at 0.52: {stable_052}")
print("half crease: strain, energy change/(mu t^2), tip depth/t, "
      "contact length/t (reference), lower bound of J")
for strain, (gain, depth, contact, min_J) in table.items():
    print(f"  {strain:.2f}  {gain:+.3e}  {depth:.4f}  {contact:.4f}  {min_J:.3f}")

allowed = [s for s, v in table.items() if v[0] < -1e-6 and v[3] > 0]
assert 0.42 in allowed and 0.40 in allowed
onset_bound = min(allowed)
assert onset_bound < biot_strain - 0.03
print(f"lowest computed strain with an allowed crease on this mesh: {onset_bound:.2f}")
print(f"Biot strain minus this strain: {biot_strain - onset_bound:.4f}")

# ---------- a large crease released at small strain must not end below the flat energy
low = 0.32
healed = settle(transfer(states[0.40], 0.40, low), KAPPA, 60)
low_gain, low_depth, low_contact, _ = describe(healed, low, KAPPA)
print(f"released at strain {low:.2f}: energy change {low_gain:+.2e} mu t^2, "
      f"tip depth {low_depth:.2e} t")
assert low_gain > -1e-7

# ---------- crease energy again, from positions of small subtriangles only
main = 0.42
q = states[main]
gain, depth, contact, _ = table[main]


def subdivided_change(q, parts):
    def place(i, j):
        l = np.array([parts - i - j, i, j]) / parts
        shape = np.array([l[0]**2, l[1]**2, l[2]**2,
                          2 * l[0] * l[1], 2 * l[1] * l[2], 2 * l[2] * l[0]])
        control = q[edof].reshape(NE, 6, 2)
        return (np.stack([vx @ l, vy @ l], 1),
                np.einsum("a,eai->ei", shape, control))
    spot = {(i, j): place(i, j) for i in range(parts + 1)
            for j in range(parts + 1 - i)}
    total = 0.0
    for i in range(parts):
        for j in range(parts - i):
            small = [((i, j), (i + 1, j), (i, j + 1))]
            if i + j < parts - 1:
                small.append(((i + 1, j), (i + 1, j + 1), (i, j + 1)))
            for a, b, c in small:
                ref = np.stack([spot[b][0] - spot[a][0],
                                spot[c][0] - spot[a][0]], 2)
                cur = np.stack([spot[b][1] - spot[a][1],
                                spot[c][1] - spot[a][1]], 2)
                F = cur @ np.linalg.inv(ref)
                J = np.linalg.det(F)
                density = ((F**2).sum((1, 2)) / 2 - J
                           + KAPPA / 2 * (J - 1)**2)
                total += np.sum(density * np.linalg.det(ref) / 2)
    lam, lam2 = 1 - main, thickness_stretch(1 - main, KAPPA)
    flat = (lam - lam2)**2 / 2 + KAPPA / 2 * (lam * lam2 - 1)**2
    return total - flat * WIDTH * DEPTH


coarse, fine = subdivided_change(q, 8), subdivided_change(q, 16)
recomputed = (4 * fine - coarse) / 3
print(f"energy change at {main:.2f} from subtriangles: {recomputed:+.3e} mu t^2")
assert abs(recomputed - gain) < 0.05 * abs(gain)

# ---------- nearer to incompressibility
stiffer = 400.0
q_stiff = settle(transfer(q, main, main, KAPPA, stiffer), stiffer)
stiff_gain, _, _, stiff_J = describe(q_stiff, main, stiffer)
print(f"energy change at {main:.2f} with kappa/mu = {stiffer:.0f}: "
      f"{stiff_gain:+.3e} mu t^2")
assert stiff_gain < 0 and stiff_J > 0

# ---------- soft silicone layer, rough typical values except for kappa/mu:
# KAPPA is kept here, far below the ratio of real silicone
modulus, thickness, tension, density = 30e3, 200e-6, 0.02, 1000.0
flat = flat_state(main, KAPPA)
s = np.linspace(0, 1, 41)
control = q.reshape(-1, 2)[top]
length = 0.0
for k in range(0, len(top) - 1, 2):
    curve = (np.outer((1 - s)**2, control[k])
             + np.outer(2 * s * (1 - s), control[k + 1])
             + np.outer(s**2, control[k + 2]))
    length += np.hypot(*np.diff(curve, axis=0).T).sum()
extra_length = 2 * (length - (1 - main) * WIDTH)
elastic = 2 * gain * modulus * thickness**2
surface = tension * extra_length * thickness
lift = np.sum(twice_area[:, None] / 12 * (q - flat)[1::2][triangles])
weight_energy = 2 * density * gravity * thickness**3 * lift
critical_thickness = tension * extra_length / (2 * abs(gain) * modulus)

limit_parameter = 100.0


def stiffening_energy(positions):
    F, J = deformation(positions)
    stretch = (F**2).sum(-1) - 2 * J
    assert stretch.max() < limit_parameter
    return np.sum(W_Q * (-limit_parameter / 2 * np.log(1 - stretch / limit_parameter)
                         + KAPPA / 2 * (J - 1)**2))


gent_gain = stiffening_energy(q) - stiffening_energy(flat)
print(f"example: modulus {modulus / 1e3:.0f} kPa, thickness {thickness * 1e6:.0f} um, "
      f"surface tension {tension:.3f} N/m, density {density:.0f} kg/m^3")
print(f"example strain: {main:.2f}; flat thickness "
      f"{thickness_stretch(1 - main, KAPPA) * thickness * 1e6:.1f} um")
print(f"crease depth: {depth * thickness * 1e6:.1f} um; contact length "
      f"(reference, each side): {contact * thickness * 1e6:.1f} um")
print(f"elastic energy change per crease length: {elastic * 1e6:+.3f} uJ/m")
print(f"extra surface length: {extra_length * thickness * 1e6:.2f} um")
print(f"surface energy cost without adhesion: {surface * 1e6:+.3f} uJ/m")
print(f"thickness at which surface cost cancels gain of this fold: "
      f"{critical_thickness * 1e6:.1f} um")
print(f"elastocapillary length: {tension / modulus * 1e6:.3f} um")
print(f"gravity energy change: {weight_energy * 1e6:+.2e} uJ/m")
print(f"elastic change with Gent stiffening, limit {limit_parameter:.0f}, same fold: "
      f"{2 * gent_gain * modulus * thickness**2 * 1e6:+.3f} uJ/m")
print("tests ok")
```

Printed output:

```
Biot strain, incompressible limit: 0.45631
Biot strain, kappa/mu = 100: 0.45655
Biot strain from Ritz calculation, same kappa/mu: 0.45655
Biot strain, kappa/mu = 30000: 0.45631
F:F at crease tip map: 2.500
strain above which tip is less strained than flat: 0.2929
mesh: 600 triangles, 2542 coordinates
flat state linearly stable on mesh at 0.42: True, at 0.52: False
half crease: strain, energy change/(mu t^2), tip depth/t, contact length/t (reference), lower bound of J
  0.44  -1.807e-02  0.4570  0.3094  0.885
  0.42  -9.460e-03  0.3859  0.2340  0.889
  0.40  -4.003e-03  0.3080  0.1713  0.893
  0.38  -1.061e-03  0.2207  0.1205  0.899
  0.37  -3.322e-04  0.1695  0.0762  0.903
  0.36  +1.109e-05  0.1031  0.0496  0.876
lowest computed strain with an allowed crease on this mesh: 0.37
Biot strain minus this strain: 0.0865
released at strain 0.32: energy change +0.00e+00 mu t^2, tip depth 3.04e-15 t
energy change at 0.42 from subtriangles: -9.460e-03 mu t^2
energy change at 0.42 with kappa/mu = 400: -9.801e-03 mu t^2
example: modulus 30 kPa, thickness 200 um, surface tension 0.020 N/m, density 1000 kg/m^3
example strain: 0.42; flat thickness 338.2 um
crease depth: 77.2 um; contact length (reference, each side): 46.8 um
elastic energy change per crease length: -22.705 uJ/m
extra surface length: 112.96 um
surface energy cost without adhesion: +2.259 uJ/m
thickness at which surface cost cancels gain of this fold: 19.9 um
elastocapillary length: 0.667 um
gravity energy change: +7.19e-05 uJ/m
elastic change with Gent stiffening, limit 100, same fold: -21.429 uJ/m
tests ok
```
